# Zero-phonon fraction and quantum efficiency of a colour centre

## Question

I am studying silicon vacancies in 4H-SiC at low temperature. The emission spectrum has a sharp zero-phonon line near 918 nm and a broad phonon sideband at longer wavelengths. After background subtraction, about 10% of the photons are in the sharp line. The excited-state lifetime is about 5.9 ns.

I took this to mean that the centre has a quantum efficiency of 10%, so that its radiative lifetime is 5.9 ns divided by 0.10, or nearly 60 ns. A colleague says that my spectrum tells me nothing of the kind. But if 90% of the emission misses the useful line, isn't that a 90% loss? What do the spectrum and the lifetime tell me, and how could I find the efficiency?

## Answer

It is a loss if your application needs zero-phonon photons, but it is not a loss of photons. A sideband photon has left the centre as light. Quantum efficiency asks whether an excitation produced a photon at all, and the excitations that produced none are absent from your spectrum.

### Two ratios with different denominators

Suppose that the centre has been excited and has settled into the lowest vibrational level of its excited electronic state. It can then do one of three things:

- emit a zero-phonon photon, at rate $\Gamma_0$;
- emit a photon and leave $n\ge 1$ phonons behind, at rate $\Gamma_n$;
- return without emitting a photon, at the dark rate $\Gamma_d$.

The total photon rate is $\Gamma_r=\sum_{n\ge0}\Gamma_n$. If $N(t)$ is the excited population after a short pulse, every channel drains the same population:

$$\frac{dN}{dt}=-(\Gamma_r+\Gamma_d)N,\qquad N(t)=N(0)e^{-t/\tau},\qquad \tau=\frac{1}{\Gamma_r+\Gamma_d}.$$

The number of events in a channel with rate $\Gamma_j$ is

$$\int_0^\infty \Gamma_jN(t)\,dt=\Gamma_j\tau N(0).$$

Each channel's share of the excitations is therefore its rate times $\tau$. The zero-phonon fraction $D$ divides zero-phonon photons by all photons:

$$D=\frac{\Gamma_0\tau N(0)}{\Gamma_r\tau N(0)}=\frac{\Gamma_0}{\Gamma_r}.$$

The quantum efficiency $\eta$ divides all photons by all excitations:

$$\eta=\frac{\Gamma_r\tau N(0)}{N(0)}=\Gamma_r\tau=\frac{\Gamma_r}{\Gamma_r+\Gamma_d}.$$

The dark rate has cancelled from $D$. A dark channel removes population that would have fed every line, in the same proportion, so the spectrum becomes dimmer without changing shape. The lifetime becomes shorter.

The quantity you may have had in mind is the product

$$\eta D=\frac{\Gamma_0}{\Gamma_r+\Gamma_d},$$

the number of zero-phonon photons per excitation.

Your two measurements give $D$ and the sum $\Gamma_r+\Gamma_d$. They do not say how that sum is divided. Any $\Gamma_r$ between zero and $1/\tau$ fits them, so $\eta$ is still open.

### What sets the zero-phonon fraction

Light emission changes the electronic state, and the equilibrium positions of the nearby atoms change with it. Represent this by one effective vibration of energy $\hbar\Omega$, with the same frequency in both electronic states. Measured from its zero-point energy, the vibration has the Hamiltonian $\hbar\Omega\,a^\dagger a$ in the ground electronic state. In the excited state its equilibrium is shifted:

$$H_e=E_v+\hbar\Omega\left[a^\dagger a+\sqrt S\,(a+a^\dagger)\right]
=E_v-S\hbar\Omega+\hbar\Omega(a^\dagger+\sqrt S)(a+\sqrt S).$$

Here $E_v$ is the electronic energy before the atoms relax, and the dimensionless number $S$ measures the shift. The last term cannot be negative, so the lowest state $|\chi\rangle$ satisfies $(a+\sqrt S)|\chi\rangle=0$. The zero-phonon energy is $E_0=E_v-S\hbar\Omega$.

Now expand $|\chi\rangle=\sum_n c_n|n\rangle$ in the vibrational levels of the ground electronic state. Since $a|n\rangle=\sqrt n\,|n-1\rangle$, the condition gives

$$\sqrt{n+1}\,c_{n+1}=-\sqrt S\,c_n,\qquad c_n=\frac{(-\sqrt S)^n}{\sqrt{n!}}\,c_0.$$

Normalization requires $1=|c_0|^2\sum_nS^n/n!=|c_0|^2e^S$. The probability weight for leaving $n$ phonons is thus

$$p_n=|c_n|^2=e^{-S}\frac{S^n}{n!}.$$

This is a Poisson distribution with mean $S$.

The photon rate has one more factor. For a fixed transition dipole and refractive index, the number of photon modes per unit energy grows as the square of the photon energy, and the squared electric field of one photon grows as its first power. The rate is proportional to their product, a cube. With $x=\hbar\Omega/E_0$, the photon energy is $E_0(1-nx)$, and

$$\Gamma_n=\gamma p_n(1-nx)^3,$$

where $\gamma$ is the rate the centre would have if every photon carried the energy $E_0$.

To sum the rates, use the Poisson averages $\langle n\rangle=S$, $\langle n(n-1)\rangle=S^2$ and $\langle n(n-1)(n-2)\rangle=S^3$. They follow because each factor in front cancels one factor of $n!$. Writing

$$n^2=n(n-1)+n,\qquad n^3=n(n-1)(n-2)+3n(n-1)+n$$

gives $\langle n^2\rangle=S^2+S$ and $\langle n^3\rangle=S^3+3S^2+S$. Expanding the cube then yields

$$M\equiv\frac{\Gamma_r}{\gamma}=1-3xS+3x^2(S+S^2)-x^3(S+3S^2+S^3),$$

$$D=\frac{\gamma p_0}{\gamma M}=\frac{e^{-S}}{M}.$$

The sum formally includes large $n$ for which no photon could be emitted. For the values below, those terms are negligible.

So $e^{-S}$ is the weight of the line before the cubic factor, and $D$ is its share of the photons. If your spectrometer reports power, each photon is counted with its energy, the cube becomes a fourth power, and the share is slightly different again.

### Numbers close to your case

Take $E_0=1.35$ eV (918 nm), $\hbar\Omega=37$ meV and $S=2.5$. Let $1/\gamma=18$ ns and the dark lifetime $1/\Gamma_d=8$ ns. These are rough values in the regime of the silicon vacancy. I chose the last two to give a lifetime like yours, so the resulting efficiency is an illustration and not a measurement of your centre.

With $x=0.0274$,

$$M=1-0.2056+0.0197-0.0008=0.813,\qquad D=\frac{0.0821}{0.813}=0.101.$$

Counted by energy instead of photon number, the fraction is 0.108.

The photon rate is $\Gamma_r=0.813/(18\ \text{ns})=45.2\ \mu\text{s}^{-1}$, and the dark rate is $125\ \mu\text{s}^{-1}$. Hence

$$\eta=\frac{45.2}{45.2+125}=0.266,\qquad \tau=\frac{1}{170.2\ \mu\text{s}^{-1}}=5.88\ \text{ns}.$$

Of a million excitations, on average about 27,000 give zero-phonon photons, 239,000 give sideband photons and 734,000 give no photon. Your spectrum compares the first number with the sum of the first two. The efficiency compares that sum with the million.

The true radiative lifetime in this example is $1/\Gamma_r=22.1$ ns. Dividing $\tau$ by $D$ instead of by $\eta$ gives 58 ns, too long by a factor of 2.6.

Now change the dark rate alone:

| $\Gamma_d$ ($\mu$s$^{-1}$) | $D$ | $\eta$ | $\tau$ (ns) |
|---:|---:|---:|---:|
| 0 | 0.101 | 1 | 22.1 |
| 125 | 0.101 | 0.266 | 5.88 |
| 1000 | 0.101 | 0.043 | 0.96 |

The first row answers your question about the 90% loss most directly. Every excitation gives a photon, yet one photon in ten is in the line.

The two ratios can agree by accident. Setting $\eta=D$ gives $\Gamma_r+\Gamma_d=\Gamma_r/D$, or

$$\Gamma_d=\Gamma_r\frac{1-D}{D}\approx 403\ \mu\text{s}^{-1}$$

here. Nothing in the model favours that value.

### Changing the sideband instead

Reduce $S$ from 2.5 to 0.5, holding $\gamma$ and $\Gamma_d$ fixed. The fraction $D$ rises from 0.101 to 0.631, while $\eta$ rises only from 0.266 to 0.299. The small rise comes from the cubic factor: fewer photons are shifted to low energy, so $M$ is closer to one. In the limit $S\to0$ there is no sideband and $D=1$, but

$$\eta=\frac{\gamma}{\gamma+\Gamma_d}=\frac{55.6}{55.6+125}=0.31.$$

A perfectly sharp spectrum therefore does not imply an efficient centre.

The order of two centres can even be reversed. Give the centre with $S=0.5$ a faster dark decay, with a lifetime of 1 ns. It then has $D=0.631$ and $\eta=0.051$. Compared with the first centre, it has a larger zero-phonon fraction and a smaller efficiency. Its product $\eta D$ is 0.032, against 0.027, so it gives slightly more zero-phonon photons per excitation while giving far fewer photons in total. Which centre is preferable depends on whether the sideband photons are of use.

This does not make $D$ and $\eta$ statistically independent across real materials. The lattice shift that sets $S$ may also affect the dark rate, which I held fixed. A correlation between two quantities would still not make them the same quantity.

### How to find the efficiency

An absolute photon count would give it, if you knew how often the centre was excited and what share of its light you collected. Another way, which needs neither number, is to change a radiative rate by a known factor. For example, place the centre in an optical cavity tuned to the zero-phonon line. Suppose that the cavity multiplies $\Gamma_0$ by $1+F$ and leaves the sideband and dark rates unchanged. The new lifetime $\tau_c$ obeys

$$\frac{1}{\tau_c}=\Gamma_r+\Gamma_d+F\Gamma_0.$$

Multiplying by $\tau=1/(\Gamma_r+\Gamma_d)$ gives

$$\frac{\tau}{\tau_c}=1+F\frac{\Gamma_0}{\Gamma_r+\Gamma_d}=1+F\eta D.$$

The lifetime change measures the product $\eta D$. Your ordinary spectrum supplies $D$, so

$$\eta=\frac{\tau/\tau_c-1}{FD}.$$

For $F=20$ the example has $\tau_c=3.83$ ns and $\tau/\tau_c=1.536$. Inserting these values returns the efficiency we started from:

$$\eta=\frac{0.536}{20\times0.101}=0.27.$$

In an experiment $F$ must be known for the actual position, orientation and tuning of the centre. The usual estimate of $F$ from the cavity's quality factor and mode volume also requires the cavity to lose its photon much faster than the centre decays, dephases or exchanges energy with it. Otherwise the real enhancement is smaller than that estimate. Because the inferred $\eta$ is proportional to $1/F$, an $F$ assumed twice too large makes the inferred efficiency twice too small.

Use the values of $D$ and $\tau$ from outside the cavity, because the cavity changes both ratios. Its zero-phonon rate is $(1+F)\Gamma_0$ and its total photon rate is $\Gamma_r+F\Gamma_0=\Gamma_r(1+FD)$. Therefore

$$D_c=\frac{(1+F)D}{1+FD}=0.70,$$

$$\eta_c=\Gamma_r(1+FD)\tau_c=\eta\,\frac{1+FD}{1+F\eta D}=0.52.$$

The sideband and dark rates have not fallen. They lose in competition with a faster zero-phonon channel.

### Why brightness does not settle it either

A detector count also depends on how often the centre is excited and how much light is collected. Suppose that all dark decay passes through a long-lived shelf state with lifetime $\tau_s$. Let $g$, $f$ and $s$ be the populations of the ground, excited and shelf states, with $g+f+s=1$, and let $k$ be the excitation rate out of the ground state. In steady state,

$$kg=(\Gamma_r+\Gamma_d)f,\qquad \Gamma_df=\frac{s}{\tau_s}.$$

The photons per excitation are $\Gamma_rf/(kg)=\eta$, whatever the shelf lifetime. The photon rate is a different matter. Substituting $g$ and $s$ into $g+f+s=1$ gives

$$f=\frac{1}{1+\Gamma_d\tau_s+(\Gamma_r+\Gamma_d)/k}.$$

Under strong excitation the last term vanishes, and the photon rate saturates at

$$\Gamma_rf=\frac{\Gamma_r}{1+\Gamma_d\tau_s}.$$

For a rough shelf lifetime of 100 ns this is $45.2/13.5=3.35\ \mu\text{s}^{-1}$. If the dark decay returned directly to the ground state, the limit would be $45.2\ \mu\text{s}^{-1}$. The efficiency is 0.266 in both cases. These limits assume off-resonant excitation, which does not drive the centre back down. Strong resonant driving adds stimulated emission, and the limits become $\Gamma_r/(2+\Gamma_d\tau_s)=3.12\ \mu\text{s}^{-1}$ and $\Gamma_r/2=22.6\ \mu\text{s}^{-1}$.

Collection is a separate factor again. For a refractive index of 2.6, light leaves a flat face if its angle $\theta$ from the normal satisfies $\sin\theta<1/2.6$. For isotropic emission the fraction inside this cone is

$$\frac{1-\cos\theta_c}{2}=\frac{1-\sqrt{1-1/2.6^2}}{2}=0.0385.$$

Even before reflection at the face, just $0.266\times0.0385=0.010$ photons per excitation escape through it. A real centre need not emit isotropically: for a dipole pointing along the normal, which sends little light in that direction, the fraction inside the cone is only 0.0043. A low count can therefore come from the geometry alone.

### How far to trust this for a real silicon vacancy

The zero-phonon energy, a zero-phonon share of roughly a tenth and a lifetime of several nanoseconds are typical of this centre when cold. The division into radiative and dark rates is my least certain input. The real dark decay also depends on the spin state, so a single $\eta$ is an average over the spin populations in the experiment. The excited spin states of this centre are reported to have clearly different lifetimes, and when both are populated the decay is a sum of exponentials. The cavity formula then applies to each spin state separately, and inserting averaged lifetimes does not in general return the average $\eta$.

The values of $D$ above are for a cold crystal, and warming to room temperature would strongly lower the weight of the sharp line. To estimate the effect, spread the coupling over many modes, each with a small share $\epsilon$ of $S$ and an energy near 37 meV. For a mode in level $m$, the small shift $\sqrt\epsilon\,(a+a^\dagger)$ mixes in level $m+1$ with probability $\epsilon(m+1)$ and level $m-1$ with probability $\epsilon m$. The mode keeps its level with probability $1-\epsilon(2m+1)$. Averaging over $m$ and multiplying over all modes gives the line weight

$$e^{-S(2\bar n+1)},\qquad \bar n=\frac{1}{e^{\hbar\Omega/k_BT}-1}.$$

At 300 K, $\bar n=0.314$ and the weight is 0.017, compared with 0.082 in the cold crystal. That is a loss by a factor of 4.8 in the events that change no phonon level, and the model gives no corresponding loss of photons. The product leaves out events in which one mode gains a phonon and another loses one. Those photons appear near $E_0$, within the spread of the phonon energies, as a pedestal under the line. If every mode had exactly 37 meV they would fall on $E_0$ itself, and the weight there would be 0.099, no lower than in the cold crystal. The factor of 4.8 therefore describes only the sharp component, when the phonon energies are spread more widely than the line, and a measured $D$ at 300 K depends on how the pedestal is separated from it. Heat may also speed up dark decay, but this model cannot say by how much.

In the cold crystal, using a single phonon energy hardly affects $D$. Splitting the coupling equally between phonons of 20 and 54 meV, with the same mean energy, changes $D$ by about 0.1% of its value. At 300 K the choice matters a great deal: the same split lowers the line weight from 0.017 to 0.007, because heat excites the low-energy phonons more easily. The factor of 4.8 is therefore only a rough guide.

The detector matters too. Silicon detectors lose sensitivity towards 1100 nm, where part of your sideband lies. If a detector saw nothing beyond 1050 nm, the model's lines with $n\ge5$ would be missing and the apparent $D$ would be 0.110, which is 9% too high. Correct the spectrum for the detector's response before taking the ratio.

Two further conditions matter for the claim that dark decay leaves $D$ alone. First, I assumed that vibrational relaxation is much faster than decay. If some excitations are lost during relaxation, $\eta$ acquires another factor below one, but the photons from the relaxed state keep the same $D$. The cavity method does not detect that factor, because it compares only lifetimes of the relaxed state. It then gives the efficiency counted from that state, which is higher than the number of photons per original excitation.

Second, all the light must come from one kind of centre. In a mixture, each kind contributes to the spectrum in proportion to the photons it emits. If the two centres compared earlier were excited equally often and their spectra overlapped, the measured fraction would be

$$D_{\text{mix}}=\frac{0.027+0.032}{0.266+0.051}\approx0.19,$$

far below the plain average of 0.37, because the centre with the strong sideband supplies most of the photons. A dark channel that affected one kind more than the other would then change the shape of the combined spectrum.

For your data, then, report 10% as the zero-phonon fraction and 5.9 ns as the total lifetime. Leave the radiative lifetime open until you have a measurement that separates $\Gamma_r$ from $\Gamma_d$.

Numerical values quoted here were computed with a short program.
